# Faber-Ziman weights for neutron scattering from equiatomic GeTe

**Question**

I am comparing a simulated structure of GeTe with neutron diffraction, and I need the weights of the Ge-Ge, Ge-Te and Te-Te partial structure factors. The composition is 1:1, and the coherent scattering lengths are 8.185 fm for Ge and 5.80 fm for Te.

I took \(c_a c_b b_a b_b/\langle b\rangle^2\) for each pair and found 0.343, 0.243 and 0.172. They add up to about 0.76, although I expected one. What is missing? I also don't see what happens to the terms in which an atom is paired with itself. And once the weights are right, may I read them as the shares of the three bond types in the first peak?

**Answer**

Your mixed term contains Ge-Te pairs but not Te-Ge pairs. The scattered intensity contains both. Following the intensity from its definition settles the factor of two and the self terms together.

**From the intensity to the partials**

Let atom \(j\) sit at \(\mathbf r_j\) and have scattering length \(b_j\). I assume single scattering, real scattering lengths independent of the wave vector \(\mathbf Q\), and negligible energy transfer (the static approximation). The intensity per atom is then

\[
I(\mathbf Q)=\frac1N\Big|\sum_j b_j e^{i\mathbf Q\cdot\mathbf r_j}\Big|^2
=\frac1N\sum_{i,j} b_i b_j\cos(\mathbf Q\cdot\mathbf r_{ij}),\qquad \mathbf r_{ij}=\mathbf r_i-\mathbf r_j .
\]

The sine parts cancel because \((i,j)\) and \((j,i)\) both occur in the sum. This is also where the factor of two comes from.

Nuclei of one element differ in isotope and spin state. Write \(b_j=b_a+\delta_j\) for an atom of species \(a\), where \(\delta_j\) has zero mean and variance \(s_a^2\), and is independent of position and of the other nuclei. The average of \(b_ib_j\) over two different atoms is \(b_ab_b\), while the average of \(b_j^2\) is \(b_a^2+s_a^2\). The disorder therefore adds a flat term \(\sum_a c_as_a^2\), the incoherent scattering. Subtract it, and from here on let \(I\) be the coherent part.

With \(c_a\) the atomic fraction, define

\[
\langle b\rangle=\sum_a c_ab_a,\qquad \langle b^2\rangle=\sum_a c_ab_a^2 .
\]

The terms \(i=j\) have cosine one and sum to \(\langle b^2\rangle\). For the others, the Faber-Ziman partial structure factors are defined by

\[
S_{ab}(\mathbf Q)-1=\frac{1}{Nc_ac_b}\sum_{i\in a}\ \sum_{j\in b,\,j\ne i}\cos(\mathbf Q\cdot\mathbf r_{ij}),\qquad \mathbf Q\neq0 .
\]

Multiplying by \(c_ac_bb_ab_b\) and summing over species gives

\[
I=\langle b^2\rangle+\sum_{a,b}c_ac_bb_ab_b\,(S_{ab}-1),
\]

where \(a\) and \(b\) run independently, so Ge-Te and Te-Ge are separate terms. The prefactors sum to

\[
\sum_{a,b}c_ac_bb_ab_b=\Big(\sum_a c_ab_a\Big)^2=\langle b\rangle^2 .
\]

Hence

\[
I=\langle b^2\rangle-\langle b\rangle^2+\sum_{a,b}c_ac_bb_ab_b\,S_{ab}.
\]

The difference \(\langle b^2\rangle-\langle b\rangle^2\) is the Laue term. It is what remains of your self terms, and it is removed before normalizing:

\[
S=\frac{I-(\langle b^2\rangle-\langle b\rangle^2)}{\langle b\rangle^2}
=\sum_{a\le b}w_{ab}S_{ab},\qquad
w_{ab}=(2-\delta_{ab})\frac{c_ac_bb_ab_b}{\langle b\rangle^2}.
\]

In the last sum each unlike pair appears once. Since \(S_{\rm GeTe}=S_{\rm TeGe}\), its weight collects two equal terms.

**The numbers**

Introduce \(f_a=c_ab_a/\langle b\rangle\), so that \(f_{\rm Ge}+f_{\rm Te}=1\). The weights become \(f_{\rm Ge}^2\), \(2f_{\rm Ge}f_{\rm Te}\) and \(f_{\rm Te}^2\). Their sum is \((f_{\rm Ge}+f_{\rm Te})^2=1\). For \(c_{\rm Ge}=c_{\rm Te}=1/2\),

\[
\langle b\rangle=\frac{8.185+5.80}{2}=6.9925\ \text{fm},
\]

\[
f_{\rm Ge}=\frac{8.185}{13.985}=0.58527,\qquad f_{\rm Te}=\frac{5.80}{13.985}=0.41473,
\]

\[
\begin{aligned}
w_{\rm GeGe}&=0.58527^2=0.343,\\
w_{\rm GeTe}&=2(0.58527)(0.41473)=0.485,\\
w_{\rm TeTe}&=0.41473^2=0.172 .
\end{aligned}
\]

The Laue term is \(50.317-48.895=1.422\ \text{fm}^2\), or 2.9% of \(\langle b\rangle^2\). If you left it in, \(S\) would level off at 1.029 instead of 1 where all the partials have reached one.

The weights can also be tested without using their formula. I took two periodic 216-atom boxes with 11 and 30 exchanged Ge-Te pairs and random displacements of 0.010 and 0.020 nm rms per axis. The total intensity came from the scattering amplitude, and the partials came from explicit pair sums. A least-squares fit of the total to the three partials returned 0.34254, 0.48546 and 0.17200 in both boxes. The structure changes the partials and leaves the weights alone.

**Limits**

If the two scattering lengths were equal, the weights at this composition would be 1/4, 1/2 and 1/4. In general \(w_{\rm GeTe}=\tfrac12-2(f_{\rm Ge}-\tfrac12)^2\), so the mixed weight changes only at second order near equality. That is why it stays close to one half here while the two like weights differ by a factor of two.

For a little Ge in Te, \(f_{\rm Ge}\approx c_{\rm Ge}b_{\rm Ge}/b_{\rm Te}\). The Ge-Ge weight then falls as \(c_{\rm Ge}^2\) and the mixed weight as \(c_{\rm Ge}\), so a dilute species is seen mainly through its unlike neighbours, provided its atoms do not cluster.

Some nuclei have negative scattering lengths. In a binary compound with lengths of opposite sign the mixed weight is negative, and if \(\langle b\rangle=0\) this normalization fails altogether.

**Are the weights bond shares?**

No. They multiply pair correlations, and the number of bonds is a property of the structure. To see the connection, take an isotropic sample. Averaging over directions gives

\[
\frac12\int_{-1}^{1}\cos(Qru)\,du=\frac{\sin Qr}{Qr}.
\]

Around an atom of species \(a\), the density of \(b\) atoms is \(\rho c_bg_{ab}(r)\), with \(\rho\) the total number density. Inserting this in the definition of \(S_{ab}\), and dropping the uniform background, which in a large sample contributes only at \(Q=0\), gives

\[
S_{ab}(Q)-1=4\pi\rho\int_0^\infty r^2\,[g_{ab}(r)-1]\,\frac{\sin Qr}{Qr}\,dr .
\]

This relation is linear and the weights do not depend on \(Q\), so the neutron pair distribution is \(g(r)=\sum_{a\le b}w_{ab}g_{ab}(r)\). The number of \(b\) neighbours of an \(a\) atom in the first shell is \(N_{ab}=\int_{\rm shell}4\pi\rho c_br^2g_{ab}\,dr\). The area of the first peak of \(4\pi\rho r^2g(r)\) is therefore

\[
A=\sum_{a\le b}\frac{w_{ab}N_{ab}}{c_b}.
\]

Apply this to the first box, a rock-salt-like arrangement with a cell edge of 0.60 nm and about 10% of the atoms on the wrong sublattice. Neighbours are counted out to 0.36 nm. The counts are \(N_{\rm GeGe}=N_{\rm TeTe}=1.074\) and \(N_{\rm GeTe}=4.926\), so

\[
A=\frac{0.34254(1.074)+0.48546(4.926)+0.17200(1.074)}{0.5}
=0.736+4.783+0.369=5.888 .
\]

A direct sum over neighbours, each pair weighted by \(b_ib_j/\langle b\rangle^2\), also gives 5.888. The shares compare as follows:

| Pair | Share of neighbour pairs | Share of peak area |
|---|---:|---:|
| Ge-Ge | 9.0% | 12.5% |
| Ge-Te | 82.1% | 81.2% |
| Te-Te | 9.0% | 6.3% |

Ge-Ge and Te-Te pairs are equally frequent here, yet their areas differ by \((b_{\rm Ge}/b_{\rm Te})^2=1.99\).

The total area says little about chemical order. Let every atom have six neighbours, \(n\) of them of its own kind. Then

\[
\begin{aligned}
A&=2\left[(f_{\rm Ge}^2+f_{\rm Te}^2)\,n+2f_{\rm Ge}f_{\rm Te}(6-n)\right]\\
&=6+2(f_{\rm Ge}-f_{\rm Te})^2(n-3).
\end{aligned}
\]

The second line follows from \(f_{\rm Ge}^2+f_{\rm Te}^2=\tfrac12[1+(f_{\rm Ge}-f_{\rm Te})^2]\) and \(2f_{\rm Ge}f_{\rm Te}=\tfrac12[1-(f_{\rm Ge}-f_{\rm Te})^2]\). Since \((f_{\rm Ge}-f_{\rm Te})^2=0.029\), going from perfect alternation (\(n=0\)) to random occupation (\(n=3\)) raises \(A\) by only 0.17, about 3%. At fixed coordination, the area is therefore weak evidence for or against Ge-Ge bonds. On an undistorted rock-salt lattice each more distant shell also changes by only about 3%, but with alternating sign: unlike shells gain area and like shells lose it. In a crystal these changes add up in the reflections with odd indices. The squared structure factor of 111 is \((f_{\rm Ge}-f_{\rm Te})^2=0.029\) times that of 200 for perfect alternation and vanishes for random occupation, so long-range order is better judged from those weak reflections than from shell areas. The position and shape of the peak can help if the bond types differ in length, and a second measurement with other weights can help to separate the partials.

X-rays offer such weights. With atomic numbers in place of scattering lengths, which holds at \(Q=0\) and far from absorption edges, they are 0.145, 0.472 and 0.383. With these weights, going from alternation to random occupation would raise the first-peak area by about 6%. They hold only up to about \(Q=40\ \text{nm}^{-1}\). At larger \(Q\) the Ge form factor falls faster than that of Te: near \(120\ \text{nm}^{-1}\) the weights are roughly 0.10, 0.44 and 0.46, and the contrast is about twice as large. Because X-ray weights depend on \(Q\), the area formula above applies to them only approximately. Two data sets still give two equations for three partials at each \(Q\), so a structural model or a third contrast is needed.

**Real samples**

The box illustrates the weighting and is not a model of a real sample. Crystalline GeTe at room temperature is rhombohedral: the six Ge-Te neighbours of an atom split into three near 0.284 nm and three near 0.316 nm. If you integrate only over the shorter bonds, expect an area near three, not six. Amorphous GeTe is less dense and has fewer, shorter bonds than this lattice, and 10% antisites is a deliberately large value for a crystal. Crystalline GeTe tends to lack some Ge, which breaks the assumption of equal composition. Whether composition or scattering lengths matter more depends on the size of each error. Some tables give 5.68 fm for Te instead of 5.80 fm, which shifts the weights by +0.006, −0.002 and −0.004, about as much as a composition error of 0.5 at%. Two further cases:

- At 51 at% Ge the weights shift by +0.011, −0.003 and −0.008. A similar deficit of Ge shifts them by about as much the other way.
- Assumed errors of +0.02 fm for Ge and −0.03 fm for Te shift them by +0.002, −0.001 and −0.002.

Other effects disturb the measured intensity and must be corrected before these weights are applied. The estimates below use rough typical cross sections and settings:

- Incoherent scattering is about 2% of the mean coherent cross section.
- For neutrons of wavelength 0.05 nm (327 meV), the recoil energy at \(Q=100\ \text{nm}^{-1}\) is 0.9% of the neutron energy for Ge and 0.5% for Te. This sets the scale of the error in the static approximation; it is not the correction itself.
- Over a straight path of 5 mm at full density, the scattering probability is about 11%, so repeated scattering needs a correction. Absorption alone would remove about 2%. A loosely packed powder has smaller values.

The remaining figures are in the numerical output below.

## Numbers as computed

```
Triples are ordered Ge-Ge, Ge-Te, Te-Te
b Ge, b Te (fm): 8.185  5.800
Mean b (fm): 6.9925
Mean b squared, <b>^2 (fm^2): 48.8951
Mean of b^2 (fm^2): 50.3171
Laue term (fm^2): 1.4221
Laue term / <b>^2: 0.0291
Fractions f Ge, f Te: 0.58527  0.41473
Weights: 0.34254  0.48546  0.17200
Sum of weights: 1.00000
Ge-Te weight, one order only: 0.24273
Weights fitted, box 1: 0.34254  0.48546  0.17200
Weights fitted, box 2: 0.34254  0.48546  0.17200
X-ray weights at Q=0 (from Z): 0.1451  0.4717  0.3832
Model box 1: atoms 216  antisite pairs 11
Cell edge, rms shift per axis, cutoff (nm): 0.600  0.010  0.360
Box 2: antisite pairs 30, rms shift per axis 0.020 nm
Number density (1/nm^3): 37.04
Coordination N_ab (b around a): 1.074  4.926  1.074
Share of neighbour pairs: 0.0895  0.8210  0.0895
Peak area parts (atoms): 0.736  4.783  0.369
Peak area total, direct sum (atoms): 5.888  5.888
Share of peak area: 0.1250  0.8123  0.0628
(b Ge / b Te)^2: 1.992
Weight shift, 51 at% Ge: 0.0114  -0.0035  -0.0079
Assumed errors of b Ge, b Te (fm): 0.02  0.03
Weight shift, b errors opposed: 0.0022  -0.0006  -0.0015
Rough incoherent sigma Ge, Te (barn): 0.2  0.1
Mean coherent sigma (barn): 6.32
Incoherent / coherent: 0.024
Rough wavelength (nm): 0.05
Neutron energy (meV): 327.2
Recoil at Q=100/nm, Ge, Te (meV): 2.88  1.64
Recoil / neutron energy, Ge, Te: 0.0088  0.0050
Rough absorption Ge, Te at 0.18 nm (barn): 2.0  5.0
Sample thickness (mm): 5.0
Scattering probability in sample: 0.113
Absorption probability in sample: 0.018
```
